# Sherman-Morrison Updates and the Cost of Variational Monte Carlo

Suppose a variational Monte Carlo calculation has given the energy of a defect in a small simulation cell, and the cell must now be doubled to check for finite-size errors. The defect energy is a difference of total energies, so the error bar on each total energy must stay fixed while the number of electrons doubles. Whether the larger cell is affordable depends on the power of $N$ in the cost. One sweep over the electrons becomes 8 times dearer, but the calculation with its fixed error bar becomes 16 times dearer. If a fixed error per electron were enough, the factor would be 4. These factors are large-$N$ limits under the assumptions stated below; in a small cell, terms of lower order in $N$ can change them.

## Setting and theorem

Take $N$ electrons of equal spin with Hamiltonian
$$H=-\frac{\hbar^2}{2m_e}\sum_{i=1}^N\nabla_i^2+V(\mathbf r_1,\ldots,\mathbf r_N)$$
and the real trial function
$$\Psi=\det D,\qquad D_{ij}=\phi_j(\mathbf r_i).$$
Rows of $D$ belong to electrons and columns to orbitals. Let $A=D^{-1}$. Configurations are drawn from the density $\Psi^2/\int\Psi^2$, and the local energy $E_L=H\Psi/\Psi$ is averaged over them. Its mean is the variational energy $E$, because $\int\Psi^2E_L=\int\Psi H\Psi$. Its variance is $\sigma^2$.

Electrons are moved one at a time. A sweep is $N$ attempted moves, after which $E_L$ is evaluated once. The fraction of accepted moves is $p$. Arithmetic is counted in multiplications and divisions; additions accompany them in similar number and do not change the powers.

The assumptions are these.

1. Evaluating all orbitals at one new position costs at most order $N^2$. The orbital derivatives and the potential cost at most order $N^3$ per sweep. The total cost of a sweep divided by $N^3$ tends to a constant $\gamma$ at large $N$.
2. The acceptance $p>0$ does not depend on $N$.
3. At large $N$, $\sigma^2=vN$ with a constant $v>0$.
4. The correlation factor $\kappa$ of the local energy, defined in Lemma 4 with time counted in sweeps, is finite and independent of $N$. The run is long compared with the correlation time and with the warm-up.

**Theorem.** Under assumptions 1 and 2 a sweep costs order $N^3$. Under all four assumptions, a fixed standard error $\varepsilon$ of the total energy requires
$$M=\frac{\kappa\sigma^2}{\varepsilon^2}=\frac{\kappa v}{\varepsilon^2}\,N$$
sweeps, and the whole calculation costs order $N^4$.

## The acceptance ratio

**Lemma 1.** Let electron $k$ move to $\mathbf r_k'$, and let $u_j=\phi_j(\mathbf r_k')$. The new matrix $D'$ satisfies
$$R\equiv\frac{\det D'}{\det D}=\sum_j u_jA_{jk}.$$

*Proof.* The move changes row $k$ and no other. Let $K_{kj}$ be the cofactor of element $(k,j)$. It is built from the other rows, so it is the same for $D$ and $D'$. Expansion along row $k$ gives $\det D'=\sum_ju_jK_{kj}$. The cofactor formula for the inverse is $A_{jk}=K_{kj}/\det D$. Division by $\det D$ gives the result. $\square$

The ratio costs $N$ multiplications. If the proposal is symmetric, the move is accepted with probability $\min(1,R^2)$. This leaves the desired density stationary: the flow from the old to the new configuration is proportional to $\Psi^2\min(1,\Psi'^2/\Psi^2)=\min(\Psi^2,\Psi'^2)$, which equals the reverse flow.

If the trial function is $e^J\det D$ with a Jastrow exponent $J$, the ratio becomes $e^{J'-J}R$. The matrix $D$ is unchanged, and so is the update of its inverse.

## The update of the inverse

**Lemma 2 (Sherman-Morrison).** Let $\mathbf s^T=\mathbf u^TA$, and let $\mathbf e_k$ be the unit column vector with entry 1 at position $k$. If $R\ne0$, then
$$A'=(D')^{-1}=A-\frac{A\mathbf e_k(\mathbf s-\mathbf e_k)^T}{R}.$$

*Proof.* Let $\mathbf d_k^T=\mathbf e_k^TD$ be the old row $k$. Replacing it by $\mathbf u^T$ means
$$D'=D+\mathbf e_k(\mathbf u-\mathbf d_k)^T.$$
To find the inverse, solve $D'\mathbf y=\mathbf b$ for arbitrary $\mathbf b$. With the number $\alpha=(\mathbf u-\mathbf d_k)^T\mathbf y$, the equation reads $D\mathbf y+\alpha\mathbf e_k=\mathbf b$, so
$$\mathbf y=A\mathbf b-\alpha A\mathbf e_k.$$
Multiply from the left by $(\mathbf u-\mathbf d_k)^T$. Since $\mathbf d_k^TA=\mathbf e_k^TDA=\mathbf e_k^T$, we have $(\mathbf u-\mathbf d_k)^TA=(\mathbf s-\mathbf e_k)^T$. Its component $k$ is $s_k-1=R-1$ by Lemma 1. Therefore
$$\alpha=(\mathbf s-\mathbf e_k)^T\mathbf b-\alpha(R-1).$$
Moving the last term to the left gives $\alpha R=(\mathbf s-\mathbf e_k)^T\mathbf b$. Inserting $\alpha$ into $\mathbf y$ gives $\mathbf y=A'\mathbf b$ with the stated $A'$.

Multiplication confirms it. From the form of $D'$,
$$D'A=I+\mathbf e_k(\mathbf s-\mathbf e_k)^T,\qquad D'A\mathbf e_k=\mathbf e_k+(R-1)\mathbf e_k=R\mathbf e_k.$$
Hence $D'A'=I+\mathbf e_k(\mathbf s-\mathbf e_k)^T-\mathbf e_k(\mathbf s-\mathbf e_k)^T=I$. $\square$

In components the update is
$$A'_{jk}=\frac{A_{jk}}R,\qquad A'_{ji}=A_{ji}-\frac{A_{jk}}R\,s_i\quad(i\ne k).$$
The case $R=0$ would make $D'$ singular, but such a move has acceptance probability zero and needs no update.

**Corollary (cost of the moves).** An accepted move costs $2N^2$ operations, and the mean cost of the moves in a sweep is
$$w=N\left[N+p(2N^2-N)\right]=2pN^3+(1-p)N^2.$$

*Proof.* The ratio takes $N$ multiplications. The other components $s_i$ take $N(N-1)$, the new column $k$ takes $N$ divisions, and the products $(A_{jk}/R)s_i$ take $N(N-1)$. The sum is $2N+2N(N-1)=2N^2$. A rejected move costs the first $N$ alone. $\square$

For comparison, consider a new determinant by Gaussian elimination at every attempt. When $m$ rows remain below the pivot, elimination takes $m$ divisions and $m^2$ multiplications. The product of the pivots takes $N-1$ more, so one determinant costs
$$\sum_{m=1}^{N-1}(m+m^2)+N-1=\frac{N^3-N}{3}+N-1.$$
A sweep then costs $N^4/3$ to leading order. With all moves accepted, the update is cheaper by a factor $N/6$ at large $N$. For $N=40$ the executed counts are 854360 and 128000, a quotient of 6.67.

**Remark (rounding).** Every update of the inverse introduces rounding errors, and a small $|R|$ in the denominator can amplify them. The remedy is to invert $D$ afresh from time to time. One inversion costs order $N^3$, so even one per sweep preserves the cubic power. In the example below, with a fresh inverse every 20 sweeps, the largest element of $|AD-I|$ just before inversion was $7\times10^{-13}$ for 41 electrons.

## The local energy

**Lemma 3.** The kinetic part of the local energy follows from the same inverse:
$$\frac{\nabla_i^2\Psi}{\Psi}=\sum_j\nabla^2\phi_j(\mathbf r_i)\,A_{ji}.$$

*Proof.* Coordinate $\mathbf r_i$ occurs in row $i$ alone. Expansion along that row gives $\nabla_i^2\det D=\sum_j\nabla^2\phi_j(\mathbf r_i)K_{ij}$, and $K_{ij}/\det D=A_{ji}$. $\square$

For all electrons this takes $N^2$ multiplications once the derivatives are known. A sum over pairs has $N(N-1)/2$ terms. These costs lie below that of the updates. Orbital evaluation need not: if each of $N$ orbitals is expanded in a number of basis functions proportional to $N$, one new position costs order $N^2$ and a sweep order $N^3$. That is the limit allowed by assumption 1, and it must be paid for rejected moves too.

## The number of sweeps

**Lemma 4.** Let $E_1,\ldots,E_M$ be local energies from successive sweeps of a stationary chain, with finite variance $\sigma^2$ and normalized autocorrelation $C_t=\mathrm{Cov}(E_n,E_{n+t})/\sigma^2$. If $\sum_t|C_t|$ converges, then for large $M$
$$\mathrm{Var}(\bar E)\simeq\frac{\kappa\sigma^2}{M},\qquad\kappa=1+2\sum_{t=1}^{\infty}C_t.$$

*Proof.* The variance of the mean is $M^{-2}$ times the sum of all covariances. There are $M$ terms with $t=0$ and $2(M-t)$ terms with separation $t>0$. Thus
$$\mathrm{Var}(\bar E)=\frac{\sigma^2}{M}\left[1+2\sum_{t=1}^{M-1}\left(1-\frac tM\right)C_t\right].$$
For $M$ much longer than the correlation time, the bracket tends to $\kappa$. $\square$

Setting this variance equal to $\varepsilon^2$ gives $M=\kappa\sigma^2/\varepsilon^2$. The factor $N$ in the theorem comes from $\sigma^2$, and the next lemma gives its physical origin.

**Lemma 5.** Divide the system into a number of cells proportional to $N$, and write $E_L-E=\sum_cg_c$, where $g_c$ is the energy fluctuation assigned to cell $c$. If $\sum_d\mathrm{Cov}(g_c,g_d)$ tends to the same positive constant as the system grows, uniformly over all cells $c$, then $\sigma^2\propto N$.

*Proof.* The variance of a sum is
$$\sigma^2=\sum_c\left[\sum_d\mathrm{Cov}(g_c,g_d)\right].$$
The bracket approaches a constant, and the number of cells is proportional to $N$. $\square$

The simplest case is a set of independent fragments with a product trial function. Covariances between different fragments vanish, and the variances add. In a connected system, the covariance must fall off fast enough with distance for its sum to converge. If instead all cells fluctuated together, with a covariance that did not decay, the double sum would grow as $N^2$, and so would the number of sweeps.

## Proof of the theorem and its limits

By the corollary, the moves cost $2pN^3$ per sweep to leading order. Lemma 3 and assumption 1 bound the remaining work by order $N^3$. Since assumption 1 also states that the total divided by $N^3$ tends to a constant, a sweep costs $\gamma N^3$ to leading order, with $\gamma$ independent of $N$. By Lemma 4 and assumptions 3 and 4, $M=\kappa vN/\varepsilon^2$. The total work is
$$W=M\gamma N^3=\frac{\gamma\kappa v}{\varepsilon^2}\,N^4.\qquad\square$$

**Fixed error per electron.** Put $\varepsilon=N\eta$ with $\eta$ fixed. Then
$$M=\frac{\kappa v}{\eta^2N},\qquad W=\frac{\gamma\kappa v}{\eta^2}\,N^2.$$
Larger systems now need fewer sweeps, because the energy per electron is averaged over more electrons within each configuration. This cannot continue indefinitely. Once $M$ is no longer large compared with the warm-up or the correlation time, assumption 4 fails, and a minimum number of sweeps is needed. If that minimum does not depend on $N$, the cost returns to order $N^3$.

**Better trial functions.** If $\Psi$ is an eigenfunction of $H$, then $E_L=E$ wherever $\Psi\ne0$. Thus $\sigma=0$, and the argument for the extra factor does not apply. Among trial functions that are not eigenfunctions, one with a smaller $v$ needs fewer sweeps if $\kappa$ is the same. A lower variational energy alone does not guarantee a smaller $v$. The power remains 4 as long as all four assumptions hold.

**Slow sampling.** If $\kappa$ grows as $N^z$, substitution in $M$ changes the total to $N^{4+z}$. This can happen when the local energy depends on collective motions that single-electron moves change slowly. Assumption 4 should therefore be checked by measuring $\kappa$ at more than one size.

**Two spins.** With $N/2$ electrons of each spin and a product of two determinants, an accepted move updates a matrix of dimension $N/2$ at cost $2(N/2)^2=N^2/2$. The update work falls by a factor 4, and the power stays the same.

## A model in which the variance is known

Consider electrons of equal spin on a ring of length $L=Na$, with $N$ odd and $a=0.4$ nm. They interact through
$$w(x)=w_0\sum_n e^{-(x-nL)^2/(2b^2)},\qquad w_0=2\ \text{eV},\quad b=0.1\ \text{nm}.$$
These are round model parameters. The trial function $\Phi$ is the normalized determinant of the $N$ plane waves $e^{ikx}/\sqrt L$ of lowest $|k|$, where $k$ is an integer multiple of $2\pi/L$. The sampling uses the equivalent constant, cosine and sine orbitals. This unitary change of orbitals multiplies the determinant by a constant, which cancels in $R$.

The determinant is an eigenfunction of the kinetic energy, so all fluctuations of $E_L$ come from the interaction. Since $\Phi(E_L-E)=(H-E)\Phi$, the variance is
$$\sigma^2=\|(H-E)\Phi\|^2.$$
Expand $(H-E)\Phi$ in plane-wave determinants. Its component along $\Phi$ is zero, because $E$ is the mean energy. A pair interaction can replace at most two orbitals. Replacing one would change the total momentum, which $w$ conserves, so only double replacements $k,k'\to q,q'$ remain. Their direct matrix element is
$$\frac1{L^2}\int_0^L\!\!\int_0^L e^{-i(q-k)x}e^{-i(q'-k')y}\,w(x-y)\,dx\,dy=\frac{w_{q-k}}L\,\delta_{q+q',k+k'},$$
as the substitution $x=y+r$ shows. Here
$$w_q=\int_0^Lw(r)e^{-iqr}dr=w_0b\sqrt{2\pi}\,e^{-q^2b^2/2},$$
because the periodic images extend the integral of one Gaussian to the whole line. Antisymmetry subtracts the element with $k$ and $k'$ exchanged. The determinants are orthonormal, so
$$\sigma^2=\frac1{L^2}\sum_{k<k'}^{\text{occ}}\ \sum_{q<q'}^{\text{empty}}|w_{q-k}-w_{q-k'}|^2\,\delta_{q+q',k+k'}.$$

At fixed density there are three free sums, over $k$, $k'$ and the transfer $q-k$. For large $L$ each becomes $L/(2\pi)$ times an integral, and the Gaussian makes the transfer integral converge. The three factors of $L$ and the prefactor $L^{-2}$ leave $\sigma^2\propto L\propto N$. Assumption 3 thus holds in this model. The computed values of $\sigma^2/N$ are 0.0520, 0.0521 and 0.0521 eV² for $N=11$, 21 and 41. For three electrons, direct integration over positions and the sum both give $\sigma^2=0.15296$ eV².

## Sampling and cost

A single move shows how Lemma 1 is used. Three electrons sit at 0.10, 0.45 and 0.90 nm, and the second is moved to 0.60 nm. The old inverse gives $R=0.93185$, as does the quotient of the two determinants. The acceptance probability is $R^2=0.8683$.

Longer runs used 150 independent chains, each with 60 recorded sweeps. Each attempted move was a displacement drawn uniformly between $-0.4$ and $0.4$ nm; the acceptance and $\kappa$ depend on this choice. For $N=11$, 21 and 41 the acceptance was 0.537, 0.535 and 0.535, and $\kappa$ was 1.98, 2.04 and 2.04. Neither shows a marked dependence on size in this range, as assumptions 2 and 4 require. For 41 electrons Lemma 4 predicts the variance of the 60-sweep chain means as
$$\frac{2.035\times2.136\ \text{eV}^2}{60}=0.0724\ \text{eV}^2,$$
while the spread among the chains gave 0.0727 eV². Agreement this close is partly accidental, since a variance estimated from 150 chain means has a relative uncertainty of about $\sqrt{2/149}\approx12\%$. The two numbers are also not independent, because $\kappa$ comes from the same chains. For 21 electrons the spread was 0.0399 eV² against a predicted 0.0372 eV². For 41 electrons the sampled mean energy was $36.286\pm0.022$ eV, which is 1.5 standard errors below the 36.318 eV from matrix elements.

The same run probes Lemma 5. Half of each pair energy was assigned to each partner, the mean interaction energy per electron was subtracted, and the results were collected in cells of length $a$. The covariance of a cell with itself is 0.0523 eV². Including neighbours up to one, two and five cells away gives 0.0575, 0.0547 and 0.0535 eV². The last value lies 3% above the exact variance per cell, 0.0521 eV². Nearby cells therefore account for nearly all of the variance.

Now require a total error of $\varepsilon=0.01$ eV, or $1.602\times10^{-21}$ J. For 41 electrons,
$$M=\frac{2.035\times2.136\ \text{eV}^2}{(0.01\ \text{eV})^2}\approx4.35\times10^4.$$
The moves of one sweep cost
$$w=41\left[41+0.5354\,(2\times41^2-41)\right]\approx7.46\times10^4$$
operations, so the product is $3.24\times10^9$. The comparison between sizes is:

| $N$ | sweeps | operations |
|---:|---:|---:|
| 11 | $1.13\times10^4$ | $1.68\times10^7$ |
| 21 | $2.23\times10^4$ | $2.26\times10^8$ |
| 41 | $4.35\times10^4$ | $3.24\times10^9$ |

Between the first and last rows, the sweeps grow with exponent 1.02 and the operations with exponent 4.00. The closeness of the second number to 4 is partly a cancellation. The term $(1-p)N^2$ in $w$ keeps the exponent of the sweep cost slightly below 3 at these sizes, while the measured $\kappa$ puts the exponent of the sweeps slightly above 1. Since $\kappa$ is itself a sampled quantity and no error bar was computed for it, its small rise may be noise, and this run fixes neither the second decimal of the exponents nor the second and third figures of the table entries. The table counts the moves alone, without orbital evaluation, local energies, warm-up or fresh inversions.

With a fixed error of 0.001 eV per electron, the required sweeps instead fall from about $9.3\times10^3$ at $N=11$ to about $2.6\times10^3$ at $N=41$. In both cases the error bar measures sampling noise. The difference between the variational energy of the plane-wave determinant and the ground-state energy is a separate error, which more sweeps do not reduce. The accompanying program checks the update, the operation counts and the sampling behaviour numerically.

## Numerical output

The numerical check gave:

```
MODEL
mean spacing = 0.400 nm; Gaussian width = 0.100 nm
Gaussian height = 2.000 eV; largest step = 0.400 nm
hbar^2/(2 m_e) = 0.0380998 eV nm^2
ONE MOVE, 3 electrons
old positions (nm): 0.10, 0.45, 0.90
electron 2 moves to 0.60 nm
ratio R: from inverse 0.931852, determinants 0.931852
acceptance probability = 0.868348
MULTIPLICATIONS AND DIVISIONS PER SWEEP, all moves accepted
N=10: update 2000, elimination 3390, quotient 1.70
N=20: update 16000, elimination 53580, quotient 3.35
N=40: update 128000, elimination 854360, quotient 6.67
THREE ELECTRONS, quadrature and matrix-element sum
mean interaction: 0.2833620 and 0.2833620 eV
variance: 0.1529574 and 0.1529574 eV^2
EXACT MOMENTS OF THE LOCAL ENERGY
N=11: mean 9.67146 eV, variance 0.572193 eV^2, variance/N 0.0520176 eV^2
N=21: mean 18.57170 eV, variance 1.093572 eV^2, variance/N 0.0520748 eV^2
N=41: mean 36.31784 eV, variance 2.135721 eV^2, variance/N 0.0520907 eV^2
N=81: mean 71.78060 eV, variance 4.219691 eV^2, variance/N 0.0520950 eV^2
MONTE CARLO, 150 chains of 60 sweeps after 40 warm-up sweeps
N=11: acceptance 0.5369, kappa 1.976, largest inverse residual 2.7e-14
  mean energy 9.67135 +/- 0.01121 eV; variance 0.58073 eV^2
  variance of chain means 0.018705 eV^2, predicted 0.018844 eV^2
N=21: acceptance 0.5352, kappa 2.041, largest inverse residual 2.9e-13
  mean energy 18.57284 +/- 0.01575 eV; variance 1.08240 eV^2
  variance of chain means 0.039906 eV^2, predicted 0.037204 eV^2
N=41: acceptance 0.5354, kappa 2.035, largest inverse residual 7.2e-13
  mean energy 36.28560 +/- 0.02197 eV; variance 2.15819 eV^2
  variance of chain means 0.072730 eV^2, predicted 0.072427 eV^2
CELL COVARIANCES, N=41, summed up to distance d
d=0 cells: 0.052292 eV^2
d=1 cells: 0.057549 eV^2
d=2 cells: 0.054739 eV^2
d=5 cells: 0.053540 eV^2
COST AT FIXED ERROR
total error = 0.010 eV = 1.6022e-21 J
alternative error per electron = 0.0010 eV
N=11: sweeps 11306, multiplications and divisions 1.679e+07
  sweeps for fixed error per electron 9344
N=21: sweeps 22322, multiplications and divisions 2.259e+08
  sweeps for fixed error per electron 5062
N=41: sweeps 43456, multiplications and divisions 3.241e+09
  sweeps for fixed error per electron 2585
exponent of sweeps, N=11 to 41: 1.02
exponent of total arithmetic, N=11 to 41: 4.00
ALL CHECKS PASSED
```
